# Why the Lightest Channel Mass Does Not Maximize Ballistic Transistor Current

Suppose that candidate channel materials are to be ranked by the on-current of a very short transistor. One way is to take an effective mass from a band calculation, turn it into an injection velocity, and put the lightest material first. The other is to solve, for every material and every oxide thickness, for the charge that the gate really induces. The first way is much cheaper, and it is safe only if a heavier mass adds less charge, in relative terms, than it takes away in velocity. In the example below, a mass of \(0.03\,m_0\) beats \(0.12\,m_0\) by 19% under a thick oxide and loses to it by 22% under a thin one. No ranking by velocity alone can reproduce that reversal.

A model with one subband can be solved in closed form and shows where the reversal comes from.

## The model and its conventions

Electrons cross the channel without scattering. Along the transport direction \(x\) the subband bottom has a maximum near the source, the barrier top, and charge and current are evaluated there. The subband is parabolic with isotropic in-plane mass \(m\), spin degeneracy 2 and valley number \(g\). Let \(\mu\) be the source Fermi level minus the energy of the barrier top. The temperature is zero at first.

States with \(k_x>0\) are filled from the source. States with \(k_x<0\) would be filled from the drain, whose Fermi level lies lower by \(qV_D\). If \(qV_D>\mu\) they are empty, and the current is saturated. The occupied region is then a half disc of radius \(k_F=\sqrt{2m\mu}/\hbar\).

The gate is assumed to control the barrier top fully, with no influence from the drain. The overdrive \(V\) is the gate voltage beyond the point where the barrier top of the empty channel, without the shift caused by its own charge, would meet the source Fermi level. At zero temperature this is the point where the channel begins to fill. At finite temperature some charge is already present there, and the real barrier top lies slightly above the Fermi level at \(V=0\). Comparing masses at fixed \(V\) means that the gate work function is retuned for each mass, because the confinement energy of the subband also depends on mass. Without retuning, a shift of threshold would be mixed into the comparison.

## Charge and velocity at the barrier top

The density of states in \(k\)-space is \(2g/(4\pi^2)\) per unit area, and the half disc has area \(\pi k_F^2/2\). Hence

\[
n=\frac{2g}{4\pi^2}\,\frac{\pi k_F^2}{2}=\frac{g k_F^2}{4\pi}=\frac{g m\mu}{2\pi\hbar^2}.
\]

For the current per unit width \(J\), each state is weighted by \(q v_x=q\hbar k\cos\theta/m\):

\[
J=\frac{2qg}{4\pi^2}\,\frac{\hbar}{m}\int_{-\pi/2}^{\pi/2}\!\cos\theta\,d\theta\int_0^{k_F}\!k^2\,dk .
\]

The angular integral is 2 and the radial one is \(k_F^3/3\). Inserting \(k_F^3=(2m\mu)^{3/2}/\hbar^3\) gives

\[
J=\frac{qg\hbar k_F^3}{3\pi^2 m}=\frac{2\sqrt2\,qg}{3\pi^2\hbar^2}\,\sqrt m\,\mu^{3/2}.
\]

The mean velocity is

\[
v=\frac{J}{qn}=\frac{4}{3\pi}\,\frac{\hbar k_F}{m}.
\]

These formulas hold two opposite answers to the question of the best mass. At fixed \(n\), \(k_F\) is fixed, so \(J\propto 1/m\) and light electrons win. At fixed \(\mu\), \(J\propto\sqrt m\) and heavy electrons win: each is slower, but there are more of them. A gate fixes neither \(n\) nor \(\mu\). It fixes a combination of the two.

## What the gate fixes

Without channel charge, the gate would move the barrier top one for one. The charge \(qn\) costs an extra voltage \(qn/C\), where \(C\) is the capacitance per area between gate and channel, without the density-of-states part. Therefore

\[
qV=\mu+\frac{q^2n}{C}.
\]

Insert \(n=gm\mu/(2\pi\hbar^2)\) and define

\[
m_c=\frac{2\pi\hbar^2C}{gq^2},\qquad r=\frac{m}{m_c}.
\]

Then \(q^2n/C=r\mu\), and so

\[
\mu=\frac{qV}{1+r},\qquad n=\frac{CV}{q}\,\frac{r}{1+r}.
\]

The ratio \(r\) compares the density-of-states capacitance of the forward states, \(q^2gm/(2\pi\hbar^2)\), with \(C\). When \(r\) is large, nearly all the overdrive induces charge, and \(n\) approaches the classical value \(CV/q\). When \(r\) is small, nearly all of it goes into raising the Fermi level above the band bottom, because a light band has few states to fill.

The capacitance \(C\) contains more than the oxide. Take a body of thickness \(T_b\) between two gates, with hard walls and ground-state density \(2\sin^2(\pi z/T_b)/T_b\). The fraction of charge between one wall and \(z=uT_b\) is

\[
P(u)=u-\frac{\sin 2\pi u}{2\pi}.
\]

By symmetry the field vanishes at midplane. The electrons' repulsion therefore gives a potential energy \(U\) with slope \(dU/dz=(q^2n/\varepsilon_s)(\tfrac12-P)\), taken as zero at both walls. To first order, the subband rises by the average of \(U\) over the density \(dP/dz\). Integrating by parts, with no boundary terms because \(U\) vanishes at the walls,

\[
\int_0^{T_b}\!U\frac{dP}{dz}\,dz=\int_0^{T_b}\!\left(\tfrac12-P\right)\frac{dU}{dz}\,dz=\frac{q^2n}{\varepsilon_s}\,t_c,
\]

\[
t_c=T_b\int_0^1\!\left(\tfrac12-u+\frac{\sin2\pi u}{2\pi}\right)^2du .
\]

The square of \(\tfrac12-u\) integrates to \(1/12\), the cross term to \(1/(2\pi^2)\), and the squared sine term to \(1/(8\pi^2)\). The sum is

\[
t_c=\left(\frac1{12}+\frac{5}{8\pi^2}\right)T_b\approx0.147\,T_b .
\]

Each oxide carries the field of half the charge, so its voltage drop is \(qn\,t_{ox}/(2\varepsilon_{ox})\). Adding the two drops gives

\[
\frac1C=\frac{t_{ox}}{2\varepsilon_{ox}}+\frac{t_c}{\varepsilon_s}.
\]

## The optimum mass

Substituting \(\mu=qV/(1+r)\) into the current yields

\[
J=A\,\frac{\sqrt m}{(1+m/m_c)^{3/2}},\qquad A=\frac{2\sqrt2\,qg\,(qV)^{3/2}}{3\pi^2\hbar^2}.
\]

Its logarithmic derivative is

\[
\frac{d\ln J}{d\ln m}=\frac12-\frac32\,\frac{r}{1+r}.
\]

This falls steadily from \(+\tfrac12\) to \(-1\), so there is one maximum. Setting it to zero gives \(1+r=3r\), or \(r=\tfrac12\):

\[
m_{opt}=\frac{m_c}{2}=\frac{\pi\hbar^2C}{gq^2}.
\]

Equivalently, \(q^2gm_{opt}/(\pi\hbar^2)=C\). The left side is the usual density-of-states capacitance, with both directions of motion filled. The best mass is the one for which it equals the capacitance of the insulator and body together.

The competition shows when charge and velocity are separated. From \(n\propto r/(1+r)\) and \(v\propto\sqrt{\mu/m}\),

\[
\frac{d\ln n}{d\ln m}=\frac1{1+r},\qquad
\frac{d\ln v}{d\ln m}=-\frac12-\frac12\,\frac{r}{1+r}.
\]

At \(r=\tfrac12\) they are \(+\tfrac23\) and \(-\tfrac23\). For a lighter channel, a 1% cut in mass loses more than two thirds of a percent in charge and gains less than that in velocity. At the optimum \(\mu=2qV/3\) and \(n=CV/(3q)\), so the channel holds a third of the classical charge.

The two limits show what a thinner oxide can do. For \(m\ll m_c\), \(J\to A\sqrt m\), which does not contain \(C\): the overdrive is already spent on the Fermi level, and a better insulator gains nothing. For \(m\gg m_c\), \(J\to A\,m_c^{3/2}/m\propto C^{3/2}/m\), and the heavy channel gains the most. This is why the optimum moves to heavier mass as the oxide thins.

## A double-gate film in numbers

Take a body of 5 nm with relative permittivity 14, an oxide permittivity of 3.9, \(V=0.3\) V, \(V_D=0.5\) V and \(g=1\). The oxide is stated as an equivalent thickness of silicon dioxide. At 0.5 nm,

\[
\frac{\varepsilon_0}{C}=\frac{0.5}{2\times3.9}+\frac{0.733}{14}=0.0641+0.0524=0.1165\ \text{nm},
\]

which is \(C=7.60\ \mu\text{F/cm}^2\). With the Bohr radius \(a_0=4\pi\varepsilon_0\hbar^2/(m_0q^2)=0.0529\) nm, the formula for the optimum becomes

\[
\frac{m_{opt}}{m_0}=\frac{a_0}{4g}\,\frac{C}{\varepsilon_0}=\frac{0.0529}{4\times0.1165}=0.114 .
\]

A direct search over mass, with charge and current summed numerically in \(k\)-space, finds the same value. The density is

\[
n=\frac{CV}{3q}=\frac{7.60\times10^{-6}\times0.3}{3\times1.602\times10^{-19}}=4.74\times10^{12}\ \text{cm}^{-2}.
\]

With \(v=3.34\times10^7\) cm/s, \(J=qnv=25.4\) A/cm, or 2.54 mA/µm.

At \(0.03\,m_0\) the velocity is 2.2 times higher, but the density is only 35% of the optimum value, and \(J\) falls to 1.99 mA/µm. At \(0.4\,m_0\) the density nearly doubles while the velocity drops to 39%, giving 1.91 mA/µm when only one subband is counted.

For equivalent oxides of 2, 1 and 0.5 nm, the optimum masses are 0.043, 0.073 and \(0.114\,m_0\). A fourfold thinner oxide raises the optimum by a factor of 2.65, not 4, because the body term in \(1/C\) stays. With no oxide at all the formula would stop at \(0.25\,m_0\). That ceiling lies outside the model at this overdrive: there \(\mu=0.20\) eV exceeds the empty-well gap of 0.18 eV to the second subband, if the confinement mass equals the in-plane mass.

Now the reversal. From 2 to 0.5 nm, the current at \(0.03\,m_0\) rises from 1.53 to 1.99 mA/µm, while at \(0.12\,m_0\) it rises from 1.29 to 2.54. The crossing follows from equating \(J^{2/3}\) for two masses. With \(a=m_1^{1/3}\) and \(b=m_2^{1/3}\),

\[
\frac{a}{1+a^3/m_c}=\frac{b}{1+b^3/m_c}
\;\Rightarrow\;
a-b=\frac{ab(a^2-b^2)}{m_c}
\;\Rightarrow\;
m_c=ab(a+b).
\]

For these masses, in units of \(m_0\), \(ab(a+b)=0.153\times0.804=0.123\). This lies between \(m_c=2m_{opt}=0.086\) at 2 nm and 0.227 at 0.5 nm, as the reversal requires.

The peak is broad. With \(x=m/m_{opt}\), so that \(r=x/2\),

\[
\frac{J}{J_{opt}}=\sqrt x\left(\frac{3}{2+x}\right)^{3/2}.
\]

Half the optimum mass costs 7% of the current and twice the optimum mass costs 8%. A ranking of materials within this range can be overturned by effects that the model omits.

## Which mass should be light?

The argument so far changes both in-plane masses together. Let them differ, with \(m_x\) along transport and \(m_y\) along the width. Substituting \(k_x=\sqrt{m_x}\,u\) and \(k_y=\sqrt{m_y}\,w\) makes the energy isotropic in \((u,w)\). The area element gains \(\sqrt{m_xm_y}\), and the velocity is \(\hbar u/\sqrt{m_x}\). Thus \(n\propto\sqrt{m_xm_y}\,\mu\), while \(J\propto\sqrt{m_y}\,\mu^{3/2}\), and

\[
J=A\,\frac{\sqrt{m_y}}{\left(1+\sqrt{m_xm_y}/m_c\right)^{3/2}} .
\]

In \(m_x\) this has no maximum: a lighter transport mass always raises the current in this model. It still lowers the charge, but the velocity gain outweighs the loss. What hurts a light isotropic band is its small \(m_y\), which leaves few transverse modes to carry current. At 0.5 nm, lowering \(m_x\) alone from 0.114 to \(0.03\,m_0\) raises \(J\) from 2.54 to 3.31 mA/µm; lowering both masses gave 1.99.

At fixed \(m_x\) there is an optimum in \(m_y\). Put \(s=\sqrt{m_xm_y}/m_c\). Since \(J\propto s/(1+s)^{3/2}\), the condition is \(1=\tfrac32 s/(1+s)\), so \(s=2\) and \(\sqrt{m_xm_y}=2m_c\). For \(m_x=0.114\,m_0\) this asks for \(m_y=1.8\,m_0\) and promises 3.59 mA/µm, a formal result that assumes the rest of the band structure is unchanged.

Extra valleys supply states without raising the transport mass. At fixed overdrive they do lower \(\mu\), and with it the mean velocity, but near the optimum the added charge outweighs this. Since \(m_{opt}\propto1/g\) and \(A\propto g\), the best current grows as \(g\sqrt{m_{opt}}\propto\sqrt g\). Two equivalent isotropic valleys have their optimum at \(0.057\,m_0\), also with 3.59 mA/µm. The equality with the previous case is no accident: both gains over the isotropic optimum are \(\sqrt2\) when \(m_x=m_{opt}\).

## Temperature and the choice of comparison

At finite temperature the occupation spreads in energy, but rescaling \(k\) by \(\sqrt m\) still gives \(n=mN(\mu)\) and \(J=\sqrt m\,G(\mu)\). The functions \(N\) and \(G\) depend on temperature and drain voltage, not on mass. The gate balance becomes

\[
qV=\mu+q^2\,\frac mC\,N(\mu),
\]

so \(\mu\) depends on \(m\) and \(C\) through \(m/C\) alone. Writing \(J=\sqrt C\,\sqrt{m/C}\,G(\mu)\) then shows that \(m_{opt}\propto C\) and \(J_{opt}\propto\sqrt C\) at any fixed temperature, overdrive and drain voltage. At 300 K the optimum for the 0.5 nm oxide is \(0.119\,m_0\), 4% above the cold value.

Another comparison fixes the off-current and the gate swing. In the off-state the Fermi tail gives \(J_{off}\propto\sqrt m\,e^{\mu_{off}/k_BT}\), so a fixed \(J_{off}\) requires \(\mu_{off}=\text{const}-\tfrac12k_BT\ln m\). A heavier channel must be turned off harder, and the overdrive left from the swing shrinks by \(k_BT/(2q)\) per unit of \(\ln m\). Because \(J\propto V^{3/2}\), the cold on-state formula acquires an extra term:

\[
\frac{d\ln J}{d\ln m}\approx\frac12-\frac32\,\frac r{1+r}-\frac{3k_BT}{4qV}.
\]

Its zero lies below \(r=\tfrac12\). For 100 nA/µm and a swing of 0.5 V at 300 K, the full calculation puts the optimum at 0.037, 0.063 and \(0.097\,m_0\) for the three oxides. It still grows as the oxide thins, but each value is about 18% below the 300 K value for the fixed overdrive of 0.3 V.

## Beside a real transistor

The body and permittivity are in the rough range of a thin InGaAs channel. Its bulk mass is a little above \(0.04\,m_0\), and confinement in a nonparabolic band raises the in-plane mass further. For an illustrative \(0.05\,m_0\) the model gives 2.30 mA/µm at 0.5 nm, 10% below the optimum. Among the omissions whose effect on the on-current is sized here, contact resistance costs the most. With a rough 100 Ω µm in the source, the optimum current drops from 2.54 to 1.19 mA/µm. At zero temperature the optimum mass does not move. There \(J=s(m)(V-R_SJ)^{3/2}\), hence \(J/(V-R_SJ)^{3/2}=s(m)\). The left side increases with \(J\), so the largest \(s\) gives the largest \(J\), provided that \(R_S\) is the same for all masses and the drain stays saturated. At 300 K the current is no longer a pure power of the overdrive, and the optimum can shift.

Other omissions do shift the optimum or limit its use. A rough nonparabolicity of 1 eV\(^{-1}\) lowers \(m_{opt}\) from 0.114 to \(0.098\,m_0\) and the current by 3%. The charge in the channel also narrows the gap to the second subband: to first order the second level rises by \(q^2n/\varepsilon_s\) times \(0.115\,T_b\), against \(0.147\,T_b\) for the first. At 0.5 nm the second subband therefore begins to fill near \(0.32\,m_0\), not at the \(0.45\,m_0\) found from the gap of the empty well, if the confinement mass equals the in-plane mass. The bare exchange energy, estimated as if all the charge lay in a sheet of zero thickness, lowers the band bottom by 40 meV, a fifth of \(\mu\). The spread of the charge across the body makes the real shift smaller; its effect on the optimum has not been calculated.

Tunnelling from source to drain adds a separate penalty for light transport mass. For a 15 nm gate and a symmetric parabolic barrier that falls to the source Fermi level at both ends of the gate, it multiplies the 100 nA/µm off-current by 3.2 at \(0.03\,m_0\) and by 1.35 at \(0.114\,m_0\). This shape ignores the drain voltage, and the factors are sensitive to it: a parabola that falls a further 0.5 eV on the drain side over the same 15 nm is thinner and raises them to roughly 15 and 2. The advantage of a small \(m_x\) found above therefore holds for the on-current, and a short gate limits how far it can be used.

Gate leakage in the on-state comes out near 1 nA/µm at the optimum mass, for a 15 nm gate and a film of permittivity 20 that is 2.6 nm thick, if the barrier is 2 eV, the tunnelling mass is \(0.2\,m_0\) and the transmission prefactor is set to one. It depends exponentially on these inputs: a barrier of 1.5 eV would raise it roughly tenfold, so it has to be checked for each gate stack. Scattering, penetration of the wavefunction into the oxide, and loss of gate control in short channels are not included, and their effect is not sized here. The same holds for higher valleys, which begin to fill if the high Fermi level of a light band reaches them. The numerical output below lists the main computed values.

For the ranking problem, the useful first step is to compute \(m_c\) from the gate stack and the body. If all candidates are isotropic, have the same valley number and body capacitance, and lie well below \(m_c/2\), the heavier one carries more current at fixed overdrive, provided that the drain is saturated and \(qV\) is much larger than \(k_BT\). Under the same conditions, the lighter one carries more if all lie well above \(m_c/2\). At small overdrive the boundary moves up: at 300 K and a drain voltage of 0.5 V, the optimum lies 4% above \(m_c/2\) for an overdrive of 0.3 V, but about 45% above it for 0.1 V. For two masses on either side of \(m_c/2\), the heavier one carries more at zero temperature and fixed overdrive if \(m_c>ab(a+b)\), where \(a\) and \(b\) are the cube roots of the masses, as above. Fixing the off-current instead shifts this boundary in favour of the lighter mass. These rules hold for ballistic transport in one subband. Where the predicted currents are close, unequal contact resistances, backscattering, nonparabolicity and the off-current condition must be included before one material is preferred.

## Table of computed values

```
Body 5.0 nm, permittivity 14.0; oxide permittivity 3.9
Overdrive 0.3 V, drain 0.5 V, valleys 1
Body depth t_c = 0.7333 nm (0.1467 of body)
T=0 optimum: EOT nm | C uF/cm2 | m_opt/m0 | J mA/um
  2.0 | 2.867 | 0.0428 | 1.559
  1.0 | 4.903 | 0.0733 | 2.039
  0.5 | 7.601 | 0.1136 | 2.539
Zero-oxide ceiling of m_opt = 0.2526 m0
  there mu = 0.200 eV, subband gap = 0.179 eV
EOT 0.5 nm: m/m0 | mu eV | n 1e12/cm2 | v 1e7 cm/s | J mA/um
  0.0300 | 0.2650 | 1.660 | 7.481 | 1.990
  0.0500 | 0.2459 | 2.568 | 5.582 | 2.296
  0.1136 | 0.2000 | 4.744 | 3.340 | 2.539
  0.2000 | 0.1595 | 6.664 | 2.248 | 2.400
  0.4000 | 0.1087 | 9.078 | 1.312 | 1.908
At optimum dln n/dln m = 0.6667, dln v/dln m = -0.6667
Ranking, J in mA/um: EOT nm | m=0.03 m0 | m=0.12 m0
  2.0 | 1.528 | 1.289
  0.5 | 1.990 | 2.538
Below: EOT 0.5 nm unless stated
Two valleys: m_opt = 0.0568 m0, J = 3.591 mA/um
m_x = 0.1136 m0 fixed: best m_y = 1.817 m0, J = 3.591 mA/um
m_y = 0.1136 m0 fixed, m_x = 0.03 m0: J = 3.310 mA/um
300 K: EOT nm | m_opt, J at fixed overdrive | m_opt, J at fixed off-current
  2.0 | 0.0448 m0, 1.593 mA/um | 0.0369 m0, 1.775 mA/um
  1.0 | 0.0765 m0, 2.083 mA/um | 0.0629 m0, 2.249 mA/um
  0.5 | 0.1187 m0, 2.593 mA/um | 0.0973 m0, 2.727 mA/um
  off-current 100 nA/um, gate swing 0.5 V
Nonparabolicity 1.0 /eV: m_opt = 0.0977 m0, J = 2.453 mA/um
Source resistance 100 ohm um: m_opt = 0.1136 m0, J = 1.190 mA/um
Subband gap at m_opt = 0.397 eV
Second subband fills above m = 0.445 m0 (T=0)
Self-consistent body depth at n_opt = 0.7289 nm
Off-state tunnelling, gate 15 nm: total/over-barrier current
  m = 0.0300 m0: 3.19
  m = 0.0500 m0: 1.99
  m = 0.1136 m0: 1.35
  m = 0.2000 m0: 1.19
High-k film: permittivity 20, thickness 2.56 nm, barrier 2.0 eV, mass 0.2 m0
Gate leakage estimate = 0.89 nA/um
Field in SiO2-equivalent oxide = 1.10 MV/cm
Bare exchange shift of band bottom = 40 meV
```
